# Random In-Plane Dipoles Give Half the Potential Variance of Normal Dipoles: a program that tests the result

```python
# Result under test: for Poisson-placed dipoles (density n, moment p) a distance
# H from the observer, the potential variance is pi*n*p^2/(2*eps^2*H^2) for normal
# dipoles and exactly half of that for random in-plane dipoles.
# Atomic units inside (Gaussian form, potential of a charge = 1/(eps*R)).
# q: in-plane wave number; eps: relative permittivity; variance: about the mean.
# Stack, from below: SiC, SiO2 interlayer, Al2O3 with dipoles, metal gate.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.special import expit

pi = np.pi
bohr = sc.physical_constants["Bohr radius"][0]
hartree_ev = sc.physical_constants["Hartree energy in eV"][0]
nm = 1e-9 / bohr
angstrom = 1e-10 / bohr
per_cm2 = (100 * bohr) ** 2
kelvin = sc.k / sc.e / hartree_ev
rng = np.random.default_rng(12345)


def close(a, b, tol):
    assert np.allclose(a, b, rtol=tol, atol=0), (a, b)


def normal_variance(n, p, H, eps=1.0):
    return pi * n * p**2 / (2 * eps**2 * H**2)


# ---- real-space quadrature over dipole positions, H = 1 ----
x, w = np.polynomial.legendre.leggauss(200)
unit_x, unit_w = (x + 1) / 2, w / 2
r = unit_x / (1 - unit_x)
angles = 2 * pi * np.arange(160) / 160
X, Y = np.outer(r, np.cos(angles)), np.outer(r, np.sin(angles))
area = (r * unit_w / (1 - unit_x) ** 2)[:, None] * 2 * pi / 160


def dipole_fields(x, y):
    R3 = (x**2 + y**2 + 1) ** 1.5
    return 1 / R3, x / R3, y / R3


for rho in (0.0, 1.5):
    a = dipole_fields(X + rho / 2, Y)
    b = dipole_fields(X - rho / 2, Y)
    cov_normal = np.sum(area * a[0] * b[0])
    cov_plane = np.sum(area * (a[1] * b[1] + a[2] * b[2])) / 2
    cov_aligned = np.sum(area * a[1] * b[1])
    close(cov_normal, 4 * pi / (4 + rho**2) ** 1.5, 1e-6)
    close(cov_plane, cov_normal / 2, 1e-6)
    if rho == 0:
        close(cov_normal, normal_variance(1, 1, 1), 1e-6)
        close(cov_aligned, cov_normal / 2, 1e-6)
    else:
        assert abs(cov_aligned / cov_plane - 1) > 0.1


# ---- direct sampling of Poisson dipoles in a large disc, H = p = 1 ----
mc_density, disc = 0.3, 15.0
samples_normal, samples_plane = [], []
for block in range(4):
    counts = rng.poisson(mc_density * pi * disc**2, 10000)
    owner = np.repeat(np.arange(10000), counts)
    radius2 = disc**2 * rng.random(owner.size)
    # angle between the dipole and its position vector is itself uniform
    cosine = np.cos(2 * pi * rng.random(owner.size))
    R3 = (radius2 + 1) ** 1.5
    samples_normal.append(np.bincount(owner, 1 / R3, 10000))
    samples_plane.append(
        np.bincount(owner, np.sqrt(radius2) * cosine / R3, 10000))
v_n, v_p = np.concatenate(samples_normal), np.concatenate(samples_plane)


def skewness(v):
    return np.mean((v - v.mean()) ** 3) / v.std() ** 3


def skew_formula(n, H):
    return (2 * pi / 7) / ((pi / 2) ** 1.5 * H * np.sqrt(n))


mc_ratio = v_p.var() / v_n.var()
# tolerances: about five sampling errors plus the cut-off tail of the disc
close(v_n.var(), normal_variance(mc_density, 1, 1), 0.05)
close(mc_ratio, 0.5, 0.07)
close(v_n.mean(), 2 * pi * mc_density * (1 - 1 / np.hypot(disc, 1)), 0.015)
assert abs(v_p.mean()) < 0.02
assert abs(skewness(v_n) - skew_formula(mc_density, 1)) < 0.12
assert abs(skewness(v_p)) < 0.12

# ---- half-filled lattice of sites: normal variance is multiplied by 1-f ----
sites = np.arange(-18, 19) / 1.5
sx, sy = [g.ravel() for g in np.meshgrid(sites, sites)]
field_n, field_x, field_y = dipole_fields(sx, sy)
lat_n, lat_p = [], []
for block in range(8):
    filled = (rng.random((2000, sx.size)) < 0.5).astype(float)
    turn = 2 * pi * rng.random(filled.shape)
    lat_n.append(filled @ field_n)
    lat_p.append((filled * np.cos(turn)) @ field_x
                 + (filled * np.sin(turn)) @ field_y)
lattice_ratio = np.var(np.concatenate(lat_p)) / np.var(np.concatenate(lat_n))
close(lattice_ratio, 0.5 / (1 - 0.5), 0.09)  # sampling error, finite patch, site spacing


# ---- finite dipoles made of unit charges a distance d apart ----
def finite_variances(n, d, H):
    normal = -2 * pi * n * np.log1p(-d**2 / (4 * H**2))
    plane = 4 * pi * n * np.log((2 * H + np.sqrt(4 * H**2 + d**2)) / (4 * H))
    return normal, plane


d = 0.8
radial2 = X**2 + Y**2
long_n = (1 / np.sqrt(radial2 + (1 - d / 2) ** 2)
          - 1 / np.sqrt(radial2 + (1 + d / 2) ** 2))
long_p = (1 / np.sqrt((X - d / 2) ** 2 + Y**2 + 1)
          - 1 / np.sqrt((X + d / 2) ** 2 + Y**2 + 1))
close([np.sum(area * long_n**2), np.sum(area * long_p**2)],
      finite_variances(1, d, 1), 1e-6)


# ---- boundary matching for a layered stack ----
def potential(q, planes, eps, source, kind, observe=0, response=0.0):
    """Potential at plane 'observe' for a unit source wave at plane 'source'.
    eps has one more entry than planes. response: channel charge per potential,
    acting at plane 0. Inner layers hold two exponentials, outer layers one."""
    m = len(planes)
    decay = np.exp(-q * np.diff(planes))
    A, rhs = np.zeros((2 * m, 2 * m)), np.zeros(2 * m)
    value_rows = []
    for k in range(m):
        below, above = np.zeros(2 * m), np.zeros(2 * m)
        slope_b, slope_a = np.zeros(2 * m), np.zeros(2 * m)
        below[k], slope_b[k] = 1, q
        if k > 0:
            below[m + k - 1], slope_b[m + k - 1] = decay[k - 1], -q * decay[k - 1]
        above[m + k], slope_a[m + k] = 1, -q
        if k < m - 1:
            above[k + 1], slope_a[k + 1] = decay[k], q * decay[k]
        A[2 * k] = above - below
        A[2 * k + 1] = eps[k] * slope_b - eps[k + 1] * slope_a
        if k == 0:
            A[1] += 4 * pi * response * below
        value_rows.append(below)
    if kind == "normal":      # dipole sheet: jump of the potential
        rhs[2 * source] = 4 * pi / eps[source]
    elif kind == "plane":     # divergence of in-plane polarization: sheet charge
        rhs[2 * source + 1] = 4 * pi * q
    else:                     # plain unit charge
        rhs[2 * source + 1] = 4 * pi
    return value_rows[observe] @ np.linalg.solve(A, rhs)


def stack_variance(n, p, planes, eps, source, kind, reach,
                   observe=0, response=0.0, form=lambda q: 1.0):
    q_max = 20 / reach
    total = 0.0
    for s, weight in zip(unit_x, unit_w):
        q = q_max * s**2
        amp = form(q) * potential(q, planes, eps, source, kind, observe, response)
        total += 2 * q_max * s * weight * q * amp**2
    orientation = 0.5 if kind == "plane" else 1.0
    return orientation * n * p**2 * total / (2 * pi)


# ---- rough parameters of the worked example ----
# A centroid only 1.5 nm deep at this electron density implies a heavily doped body.
density_cm2, moment_ea = 5e13, 1.0
interlayer_nm, inset_nm, centroid_nm, highk_nm = 1.0, 0.2, 1.5, 30.0
e_sic, e_ox, e_hk, e_metal = 10.0, 3.9, 9.0, 1e9
site_nm, channel_cm2, trap_cm2 = 0.3, 1e12, 1e12
mass, valleys, T_room, T_hot = 0.4, 3, 300.0, 450.0

n, p = density_cm2 * per_cm2, moment_ea * angstrom
t, inset, c = interlayer_nm * nm, inset_nm * nm, centroid_nm * nm
height = t + inset
H = height + c
gate = t + highk_nm * nm
D = gate - height
N_s = channel_cm2 * per_cm2
open_planes = [-c, 0.0, t, height]
open_eps = [e_sic, e_sic, e_ox, e_hk, e_hk]
gate_planes = open_planes + [gate]
gate_eps = open_eps + [e_metal]


# ---- long-wave channel response of one two-dimensional subband ----
# Using it at every q, with the channel as a sheet, overstates the screening:
# the screened sigmas at 300 K come out about 20 to 25 percent too small.
def channel_response(T):
    kT = T * kelvin
    N0 = valleys * mass * kT / pi
    return N0 / kT * (1 - np.exp(-N_s / N0)), N_s / N0


def filling(mu, kT):
    integral = quad(lambda e: expit((mu - e) / kT), 0, 40 * kT,
                    epsabs=1e-14, epsrel=1e-11)[0]
    return valleys * mass / pi * integral


kT = T_room * kelvin
response_room, degeneracy = channel_response(T_room)
response_hot, degeneracy_hot = channel_response(T_hot)
mu = kT * np.log(np.expm1(degeneracy))
step = 1e-3 * kT
close(filling(mu, kT), N_s, 1e-6)
close((filling(mu + step, kT) - filling(mu - step, kT)) / (2 * step),
      response_room, 1e-5)

# ---- stack formulas against boundary matching, wave by wave ----
r12 = (e_sic - e_ox) / (e_sic + e_ox)
r23 = (e_ox - e_hk) / (e_ox + e_hk)
oxide_planes = [-c, 0.0, t - inset, t]
oxide_eps = [e_sic, e_sic, e_ox, e_ox, e_hk]
touch_planes = [-c, 0.0, t, t]
for q in np.array([0.1, 0.5, 1.0, 3.0]) / H:
    thin = np.exp(-2 * q * t)
    transmission = 4 * e_ox / ((e_hk + e_ox) * (e_ox + e_sic)
                               - (e_ox - e_sic) * (e_ox - e_hk) * thin)
    bare = 2 * pi * np.exp(-q * H) * transmission
    close(potential(q, open_planes, open_eps, 3, "plane"), bare, 1e-9)
    close(potential(q, open_planes, open_eps, 3, "normal"), -bare, 1e-9)
    mirror = (r12 + r23 * thin) / (1 + r12 * r23 * thin)
    self_term = 2 * pi / (e_sic * q) * (1 + mirror * np.exp(-2 * q * c))
    screened = bare / (1 + response_room * self_term)
    for kind, sign in (("plane", 1), ("normal", -1)):
        close(potential(q, open_planes, open_eps, 3, kind,
                        response=response_room), sign * screened, 1e-9)
    gate_ratio_q = (potential(q, gate_planes, gate_eps, 3, "plane")
                    / potential(q, gate_planes, gate_eps, 3, "normal")) ** 2
    close(gate_ratio_q, np.tanh(q * D) ** 2, 1e-5)
    back = r23 * np.exp(-2 * q * inset)
    oxide_ratio_q = (potential(q, oxide_planes, oxide_eps, 2, "plane")
                     / potential(q, oxide_planes, oxide_eps, 2, "normal")) ** 2
    close(oxide_ratio_q, ((1 + back) / (1 - back)) ** 2, 1e-8)
    touch_ratio_q = (potential(q, touch_planes, oxide_eps, 2, "plane")
                     / potential(q, touch_planes, oxide_eps, 2, "normal")) ** 2
    close(touch_ratio_q, (e_ox / e_hk) ** 2, 1e-8)

# ---- variances for the example ----
var_n = normal_variance(n, p, H, e_hk)
var_p = var_n / 2
uniform_planes, uniform_eps = [-c, height], [e_hk] * 3
close(stack_variance(n, p, uniform_planes, uniform_eps, 1, "normal", H),
      var_n, 1e-7)
close(stack_variance(n, p, uniform_planes, uniform_eps, 1, "plane", H),
      var_p, 1e-7)
# a gate behind a uniform medium, against the sum over image dipoles
for kind, sign, share in (("normal", 1, 1.0), ("plane", -1, 0.5)):
    images = share * pi * n * p**2 / (2 * e_hk**2) * (
        1 / H**2 + sign * 2 / (H + D) ** 2 + 1 / (H + 2 * D) ** 2)
    numeric = stack_variance(n, p, [-c, height, gate],
                             [e_hk] * 3 + [e_metal], 1, kind, H)
    close(numeric, images, 1e-5)


def pair(planes, eps, source, reach, **options):
    return [stack_variance(n, p, planes, eps, source, kind, reach, **options)
            for kind in ("normal", "plane")]


layered = pair(open_planes, open_eps, 3, H)
room = pair(open_planes, open_eps, 3, H, response=response_room)
hot = pair(open_planes, open_eps, 3, H, response=response_hot)
gated = pair(gate_planes, gate_eps, 3, H)
oxide = pair(oxide_planes, oxide_eps, 2, H - 2 * inset)

# channel density proportional to z^2 exp(-b z), with centroid 3/b
b = 3 / c


def spread_form(q):
    return (b / (b + q)) ** 3


probe = 1 / H
spread_numeric = quad(lambda u: u**2 / 2 * np.exp(-u * (1 + probe / b)),
                      0, 60, epsabs=1e-12)[0]
close(spread_numeric, spread_form(probe), 1e-8)
spread = pair(open_planes, open_eps, 3, height, observe=1, form=spread_form)
for normal, plane in (layered, room, hot, spread):
    close(plane / normal, 0.5, 1e-8)

trap_var = stack_variance(trap_cm2 * per_cm2, 1.0, gate_planes, gate_eps, 1,
                          "charge", c, response=response_room)
finite_n, finite_p = finite_variances(n, p, H)
occupancy = density_cm2 * 1e-14 * site_nm**2
neighbour = 1 / (2 * np.sqrt(n))
close(quad(lambda u: np.exp(-pi * u**2), 0, 8)[0] / np.sqrt(n), neighbour, 1e-8)
coupling = 2 * p**2 / (e_hk * neighbour**3)
half_distance = 2 * H * np.sqrt(2 ** (2 / 3) - 1)
close(4 * pi * H / (4 * H**2 + half_distance**2) ** 1.5,
      0.5 * pi / (2 * H**2), 1e-10)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


def sigma(variance):
    return np.sqrt(variance) * hartree_ev


show("Dipole density", density_cm2, "cm^-2")
show("Dipole moment", moment_ea, "e angstrom")
show("SiO2 interlayer thickness", interlayer_nm, "nm")
show("Dipole distance inside Al2O3", inset_nm, "nm")
show("Channel centroid depth in SiC", centroid_nm, "nm")
show("Al2O3 thickness", highk_nm, "nm")
show("Dipole-to-channel distance H", H / nm, "nm")
show("Dipole-to-gate distance D", D / nm, "nm")
print(f"Permittivities SiC, SiO2, Al2O3: {e_sic}, {e_ox}, {e_hk}")
show("Mean potential-energy step, size", 4 * pi * n * p / e_hk * hartree_ev, "eV")
show("Uniform medium, normal sigma", sigma(var_n), "eV")
show("Uniform medium, in-plane sigma", sigma(var_p), "eV")
show("Uniform normal sigma converted", np.sqrt(var_n), "hartree")
show("Uniform in-plane sigma converted", np.sqrt(var_p), "hartree")
show("Distance where covariance halves", half_distance / nm, "nm")
show("Poisson sampling: density times H^2", mc_density)
show("Poisson sampling: variance ratio", mc_ratio)
show("Half-filled lattice sampling: variance ratio", lattice_ratio)
show("Layered stack, normal sigma", sigma(layered[0]), "eV")
show("Layered stack, in-plane sigma", sigma(layered[1]), "eV")
show("Layered stack, variance ratio", layered[1] / layered[0], "", 8)
show("With metal gate, unscreened variance ratio", gated[1] / gated[0])
show("Dipoles 0.2 nm inside SiO2 instead, unscreened variance ratio"
     if inset_nm == 0.2 else "Dipoles inside SiO2 instead, unscreened variance ratio",
     oxide[1] / oxide[0])
show("Dipoles touching Al2O3 from SiO2, ratio", 0.5 * (e_ox / e_hk) ** 2)
show("Site spacing for exclusion estimate", site_nm, "nm")
show("Site occupancy", occupancy)
show("With site exclusion, variance ratio", 0.5 / (1 - occupancy))
show("With finite dipole length, variance ratio", finite_p / finite_n, "", 6)
show("Normal-dipole skewness, size", skew_formula(n, H))
show("Channel electron density", channel_cm2, "cm^-2")
print(f"Channel mass and valleys: {mass} electron masses, {valleys}")
print(f"Temperatures: {T_room:.0f} K, {T_hot:.0f} K")
show("Degeneracy measure N/N0, lower temperature", degeneracy)
show("Degeneracy measure N/N0, higher temperature", degeneracy_hot)
show("Screened normal sigma, lower temperature", sigma(room[0]), "eV")
show("Screened in-plane sigma, lower temperature", sigma(room[1]), "eV")
show("Screened normal sigma, higher temperature", sigma(hot[0]), "eV")
show("Screened in-plane sigma, higher temperature", sigma(hot[1]), "eV")
show("Spread channel, unscreened normal sigma", sigma(spread[0]), "eV")
show("Spread channel, unscreened in-plane sigma", sigma(spread[1]), "eV")
show("Thermal energy, lower temperature", kT * hartree_ev, "eV")
show("Mean nearest-neighbour distance", neighbour / nm, "nm")
show("Head-to-tail coupling at that distance, uniform medium", coupling * hartree_ev, "eV")
show("Interface charge density", trap_cm2, "cm^-2")
show("Interface-charge sigma, gated and screened", sigma(trap_var), "eV")
print("success")
```

It prints:

```
Dipole density: 5e+13 cm^-2
Dipole moment: 1 e angstrom
SiO2 interlayer thickness: 1 nm
Dipole distance inside Al2O3: 0.2 nm
Channel centroid depth in SiC: 1.5 nm
Al2O3 thickness: 30 nm
Dipole-to-channel distance H: 2.7 nm
Dipole-to-gate distance D: 29.8 nm
Permittivities SiC, SiO2, Al2O3: 10.0, 3.9, 9.0
Mean potential-energy step, size: 0.1005 eV
Uniform medium, normal sigma: 0.005252 eV
Uniform medium, in-plane sigma: 0.003713 eV
Uniform normal sigma converted: 0.000193 hartree
Uniform in-plane sigma converted: 0.0001365 hartree
Distance where covariance halves: 4.139 nm
Poisson sampling: density times H^2: 0.3
Poisson sampling: variance ratio: 0.4898
Half-filled lattice sampling: variance ratio: 0.99
Layered stack, normal sigma: 0.004542 eV
Layered stack, in-plane sigma: 0.003212 eV
Layered stack, variance ratio: 0.5
With metal gate, unscreened variance ratio: 0.4838
Dipoles 0.2 nm inside SiO2 instead, unscreened variance ratio: 0.1229
Dipoles touching Al2O3 from SiO2, ratio: 0.09389
Site spacing for exclusion estimate: 0.3 nm
Site occupancy: 0.045
With site exclusion, variance ratio: 0.5236
With finite dipole length, variance ratio: 0.49985
Normal-dipole skewness, size: 0.2388
Channel electron density: 1e+12 cm^-2
Channel mass and valleys: 0.4 electron masses, 3
Temperatures: 300 K, 450 K
Degeneracy measure N/N0, lower temperature: 0.07717
Degeneracy measure N/N0, higher temperature: 0.05144
Screened normal sigma, lower temperature: 0.002123 eV
Screened in-plane sigma, lower temperature: 0.001501 eV
Screened normal sigma, higher temperature: 0.002497 eV
Screened in-plane sigma, higher temperature: 0.001766 eV
Spread channel, unscreened normal sigma: 0.004849 eV
Spread channel, unscreened in-plane sigma: 0.003429 eV
Thermal energy, lower temperature: 0.02585 eV
Mean nearest-neighbour distance: 0.7071 nm
Head-to-tail coupling at that distance, uniform medium: 0.009051 eV
Interface charge density: 1e+12 cm^-2
Interface-charge sigma, gated and screened: 0.01874 eV
success
```
